# Width of a sliding ferroelectric domain wall from stacking energy: verification in Python

```python
# Result under test: a domain wall between the AB and BA stackings of a flat
# bilayer has tangent width  w = b*sqrt(K/(2*barrier)),  K = C/2, where
#   b        slip between AB and BA, lattice constant a divided by sqrt(3)
#   C        2D modulus of ONE sheet: mu (screw wall), lambda+2*mu (edge wall)
#   barrier  stacking energy per area at the saddle, measured from AB
# Slip vectors are (transverse, along b), measured from AA stacking.
# Lengths in nm, moduli in N/m, energies per area in J/m^2, so that energies
# per wall length come out in nm*J/m^2 = 1e-9 J/m.
import numpy as np
from scipy import constants as const, sparse
from scipy.integrate import quad, trapezoid
from scipy.optimize import minimize_scalar
from scipy.sparse.linalg import splu

ROOT3 = np.sqrt(3.0)
STAR1 = np.array([[0, 1], [ROOT3/2, -0.5], [-ROOT3/2, -0.5]])
STAR2 = ROOT3*np.array([[1, 0], [0.5, ROOT3/2], [-0.5, ROOT3/2]])


def stacking(slip, a, barrier, second=0.0):
    """Stacking energy per area and its gradient; 'second' is the share of
    the barrier carried by the second star of reciprocal vectors."""
    g1, g2 = 4*np.pi/(ROOT3*a)*STAR1, 4*np.pi/(ROOT3*a)*STAR2
    p1, p2 = slip @ g1.T, slip @ g2.T
    energy = barrier*((1-second)*(3 + 2*np.cos(p1).sum(-1))
                      + second*(3 - np.cos(p2).sum(-1))/4)
    grad = barrier*(-2*(1-second)*np.sin(p1) @ g1
                    + second/4*np.sin(p2) @ g2)
    return energy, grad


def polarization(slip, a):
    """Out-of-plane polarization over its domain value."""
    phases = slip @ (4*np.pi/(ROOT3*a)*STAR1).T
    return 2/(3*ROOT3)*np.sin(phases).sum(-1)


def relax_wall(a, modulus, barrier, length, spacing, second=0.0):
    """Relax two separate sheets with free ends. Each step minimizes a
    quadratic upper bound of the energy, so the energy never rises."""
    b = a/ROOT3
    n = 2*int(round(length/(2*spacing)))
    x = (np.arange(n) - (n-1)/2)*spacing
    u = np.zeros((n, 2, 2))                      # node, sheet, component
    u[:, 0, 1] = b*(1.5 + np.clip(x/(0.2*length), -0.5, 0.5))
    u[:, 0, 0] = 0.1*b*np.exp(-(x/(0.1*length))**2)
    diff = sparse.diags([-np.ones(n-1), np.ones(n-1)], [0, 1],
                        shape=(n-1, n))/spacing
    elastic = sparse.kron(diff.T @ diff, np.kron(np.eye(2), modulus)).tocsr()
    bound = 4*barrier*(4*np.pi/(ROOT3*a))**2
    link = np.kron(np.array([[1, -1], [-1, 1]]), np.eye(2)) + 1e-6*np.eye(4)
    solver = splu((elastic + bound*sparse.kron(sparse.eye(n), link)).tocsc())
    for _ in range(900):
        force = stacking(u[:, 0]-u[:, 1], a, barrier, second)[1]
        grad = elastic @ u.ravel() + np.stack([force, -force], 1).ravel()
        u = u - solver.solve(grad).reshape(u.shape)
    assert np.abs(grad).max() < 1e-6*barrier/b
    slip = u[:, 0] - u[:, 1]
    e_el = 0.5*spacing*(u.ravel() @ (elastic @ u.ravel()))
    e_st = spacing*stacking(slip, a, barrier, second)[0].sum()
    slope = np.diff(slip[:, 1]).max()/spacing
    share = np.diff(u[:, 0, 1]).max()/spacing/slope
    return dict(x=x, slip=slip, width=b/slope, share=share, elastic=e_el,
                stack=e_st, energy=e_el+e_st, bend=np.abs(slip[:, 0]).max()/b)


def wall_modulus(lam, mu, angle):
    """One-sheet modulus matrix; angle between the slip and wall normal."""
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[(lam+2*mu)*s*s + mu*c*c, (lam+mu)*s*c],
                     [(lam+mu)*s*c, (lam+2*mu)*c*c + mu*s*s]])


def width_formula(b, c_sheet, barrier):
    return b*np.sqrt(c_sheet/2/(2*barrier))


def energy_formula(b, c_sheet, barrier):
    return b*np.sqrt(c_sheet*barrier)*(3*ROOT3/np.pi - 1)


# Rough round parameters, regime of parallel-stacked bilayer hBN
a, lam, mu, cell_mev = 0.25, 60.0, 120.0, 2.5
p0, gap, bend_ev, temp, cell_mass = 2e-12, 0.33, 1.0, 300.0, 25.0
field, breakdown = 1e8, 1e9                      # V/m
b, area = a/ROOT3, ROOT3/2*a*a
barrier = cell_mev*1e-3*const.e/(area*1e-18)
g = 4*np.pi/(ROOT3*a)

# Potential: stacking points, saddle character, perfect square on the path
points = np.array([[0, 0], [0, b], [0, 1.5*b], [0, 2*b]])
heights = stacking(points, a, barrier)[0]/barrier
assert np.allclose(heights, [9, 0, 1, 0], atol=1e-12)


def curvature(func, point, axis, step=1e-3):
    e = np.eye(2)[axis]*step
    return (func(point+e) - 2*func(point) + func(point-e))/step**2


def plain(s):
    return stacking(s, a, barrier)[0]


assert curvature(plain, points[2], 1) < 0 < curvature(plain, points[2], 0)
phi = np.linspace(-np.pi/3, np.pi/3, 41)
path = np.stack([0*phi, 1.5*b + 3*b*phi/(2*np.pi)], 1)
assert np.allclose(plain(path), barrier*(2*np.cos(phi)-1)**2, atol=1e-12)
assert np.allclose(polarization(path, a),
                   4*np.sin(phi)*(1+np.cos(phi))/(3*ROOT3), atol=1e-12)

# Relaxed screw and edge walls against the formulas
c_screw, c_edge = mu, lam + 2*mu
walls = {}
for name, angle, c_sheet in (("screw", np.pi/2, c_screw),
                             ("edge", 0.0, c_edge)):
    w = width_formula(b, c_sheet, barrier)
    wall = relax_wall(a, wall_modulus(lam, mu, angle), barrier, 8*w, a/2)
    walls[name] = wall
    assert abs(wall["width"]/w - 1) < 2e-3
    assert abs(wall["share"] - 0.5) < 1e-3
    assert wall["bend"] < 1e-4
    assert abs(wall["energy"]/energy_formula(b, c_sheet, barrier)-1) < 2e-3
    assert abs(wall["elastic"]/wall["stack"] - 1) < 5e-3
    sy = wall["slip"][:, 1]
    center = np.interp(1.5*b, sy, wall["x"])
    angle_x = 2*np.arctan(np.tanh((wall["x"]-center)*np.pi/(ROOT3*w))/ROOT3)
    assert np.abs(sy - 1.5*b - 3*b*angle_x/(2*np.pi)).max() < 1e-3*b
    wall["w1090"] = (np.interp(1.9*b, sy, wall["x"])
                     - np.interp(1.1*b, sy, wall["x"]))
    ratio_1090 = 2*ROOT3/np.pi*np.arctanh(ROOT3*np.tan(0.4*np.pi/3))
    assert abs(wall["w1090"]/w/ratio_1090 - 1) < 3e-3
    p_slope = np.diff(polarization(wall["slip"], a)).max()/(a/2)
    wall["pol_width"] = 2/p_slope
    assert abs(wall["pol_width"]/w/(9*ROOT3/(8*np.pi)) - 1) < 3e-3
w_screw = width_formula(b, c_screw, barrier)
w_edge = width_formula(b, c_edge, barrier)
e_screw = energy_formula(b, c_screw, barrier)
e_edge = energy_formula(b, c_edge, barrier)

# Same law with every parameter changed
w_other = width_formula(0.4/ROOT3, 50.0, 4*barrier)
other = relax_wall(0.4, wall_modulus(30.0, 50.0, np.pi/2), 4*barrier,
                   8*w_other, w_other/80)
assert abs(other["width"]/w_other - 1) < 2e-3

# A second harmonic at fixed barrier leaves the tangent width unchanged
second = 0.2
harm = relax_wall(a, wall_modulus(lam, mu, np.pi/2), barrier, 8*w_screw,
                  a/2, second)
assert abs(harm["width"]/w_screw - 1) < 2e-3


def path_root(y):
    w_y = stacking(np.array([0.0, y]), a, barrier, second)[0]
    return np.sqrt(max(c_screw*w_y, 0.0))


e_harm = quad(path_root, b, 2*b)[0]
assert abs(harm["energy"]/e_harm - 1) < 2e-3

# Wall at 45 degrees: the slip path bends, straight path is an upper bound
c45 = wall_modulus(lam, mu, np.pi/4)
w45 = width_formula(b, c45[1, 1], barrier)
e45 = energy_formula(b, c45[1, 1], barrier)
mixed = relax_wall(a, c45, barrier, 8*w45, a/2)
assert mixed["energy"] < e45 and mixed["bend"] > 1e-3

# Field at which the unfavoured stacking loses its stability
e_uniform = 3*barrier/p0
for factor, sign in ((0.98, 1), (1.02, -1)):
    def in_field(s):
        return plain(s) - factor*e_uniform*p0*polarization(s, a)
    for axis in (0, 1):
        assert sign*curvature(in_field, points[1], axis) > 0


# Thermal and zero-point slip: variance per component, then barrier loss.
# In-plane modes only: flexural modes, which add to the slip unless the
# bilayer is clamped flat, are left out.
def oscillator_factor(ratio):                    # mean of n + 1/2
    return 0.5/np.tanh(ratio/2)


levels = np.arange(200)
boltz = np.exp(-1.3*levels)
assert abs((boltz*(levels+0.5)).sum()/boltz.sum()
           - oscillator_factor(1.3)) < 1e-12
rel_mass = 0.5*cell_mass*const.atomic_mass/(area*1e-18)
well = curvature(plain, points[1], 1)*1e18       # J/m^4
q_max = np.sqrt(4*np.pi/(area*1e-18))


def slip_density(q, stiff):
    omega = np.sqrt((stiff*q*q + well)/rel_mass)
    level = oscillator_factor(const.hbar*omega/(const.k*temp))
    return q/(2*np.pi)*const.hbar/(rel_mass*omega)*level


variance = 0.5*sum(q_max*quad(lambda t: slip_density(t*q_max, c/2), 0, 1)[0]
                   for c in (c_screw, c_edge))*1e18      # nm^2
softening = np.exp(-g*g*variance/2)
nodes, weights = np.polynomial.hermite_e.hermegauss(30)
weights = weights/weights.sum()
cloud = np.sqrt(variance)*np.stack(np.meshgrid(nodes, nodes), -1)
mean = [(np.outer(weights, weights)*plain(pt+cloud)).sum()
        for pt in points[1:3]]
assert abs((mean[1]-mean[0])/barrier/softening - 1) < 1e-8


# Stray field: stretching a wall by s costs P0^2/(pi*eps0)*ln(s) per length
def wall_polarization(x):
    f = 2*np.arctan(np.tanh(x*np.pi/(ROOT3*w_screw))/ROOT3)
    return 4*np.sin(f)*(1+np.cos(f))/(3*ROOT3)


stretch = 2.0
radii = np.geomspace(1e-4, 1e3, 400)*w_screw
contrast = []
for r in radii:
    x = np.arange(-r-12*w_screw, 12*w_screw, 0.05*w_screw)
    wide = wall_polarization((x+r)/stretch) - wall_polarization(x/stretch)
    slim = wall_polarization(x+r) - wall_polarization(x)
    contrast.append(trapezoid(wide**2 - slim**2, x))
contrast = np.array(contrast)
# two charged sheets a distance d apart; corrections are of order d/width
for d, tol in ((gap, 0.05), (gap/10, 0.01)):
    kernel = np.log1p((d/radii)**2)/d**2
    cost = -0.25*trapezoid(contrast*kernel*radii, np.log(radii))
    assert abs(cost/np.log(stretch) - 1) < tol
narrowing = p0**2/(np.pi*const.epsilon_0)/(e_screw*1e-9)

# Free bending without tension: curvature takes over the edge strain at
# little cost. Tension resists the tilt and leaves the wall wider.
k_bend = 2*bend_ev*const.e/(gap*1e-9)**2
k_free = 1/(2/c_edge + 1/k_bend)


def unit_slip_energy(curv):                      # slip gradient set to one
    return c_edge/4*(1-curv*gap)**2 + bend_ev*const.e*1e18*curv**2


best = minimize_scalar(unit_slip_energy)
assert abs(2*best.fun/k_free - 1) < 1e-6
w_free = b*np.sqrt(k_free/(2*barrier))
assert w_free < 0.5*w_edge

to_ev = 1e-18/const.e                            # 1e-9 J/m to eV/nm
print(f"lattice constant a: {a:.3f} nm")
print(f"slip b between AB and BA: {b:.4f} nm")
print(f"cell area: {area:.5f} nm^2")
print(f"Lame moduli lambda, mu of one sheet: {lam:.0f}, {mu:.0f} N/m")
print(f"barrier per cell: {cell_mev:.2f} meV")
print(f"barrier per area: {barrier*1e3:.3f} mJ/m^2")
print(f"AA height over barrier: {heights[0]:.3f}")
print(f"K screw, K edge: {c_screw/2:.1f}, {c_edge/2:.1f} N/m")
print(f"screw width, formula: {w_screw:.3f} nm")
print(f"screw width, relaxed rows: {walls['screw']['width']:.3f} nm")
print(f"edge width, formula: {w_edge:.3f} nm")
print(f"edge width, relaxed: {walls['edge']['width']:.3f} nm")
print(f"share of slip in sheet 1, screw: {walls['screw']['share']:.4f}")
print(f"profile length l, screw: {ROOT3*w_screw/np.pi:.3f} nm")
print(f"10-90% width over tangent width: {ratio_1090:.4f}")
print(f"10-90% width, screw, relaxed: {walls['screw']['w1090']:.3f} nm")
print(f"polarization width ratio: {9*ROOT3/(8*np.pi):.4f}")
print(f"polarization width, screw: {walls['screw']['pol_width']:.3f} nm")
print(f"line energy screw, formula: {e_screw*to_ev:.4f} eV/nm")
print(f"line energy screw, relaxed: "
      f"{walls['screw']['energy']*to_ev:.4f} eV/nm")
print(f"line energy edge, formula: {e_edge*to_ev:.4f} eV/nm")
print(f"peak shear of one sheet, screw: {50*b/w_screw:.3f} %")
print(f"changed-parameter width, formula: {w_other:.3f} nm")
print(f"changed-parameter width, relaxed: {other['width']:.3f} nm")
print(f"45-degree width, straight path: {w45:.3f} nm")
print(f"45-degree width, relaxed: {mixed['width']:.3f} nm")
print(f"45-degree transverse slip over b: {mixed['bend']:.4f}")
print(f"45-degree energy, relaxed/straight: {mixed['energy']/e45:.4f}")
print(f"row discreteness, screw width change: "
      f"{100*(walls['screw']['width']/w_screw-1):.4f} %")
print(f"second-harmonic share of barrier: {second:.2f}")
print(f"second harmonic, tangent width: {harm['width']:.3f} nm")
print(f"second harmonic, line energy change: {100*(e_harm/e_screw-1):.2f} %")
print(f"temperature: {temp:.0f} K; cell mass: {cell_mass:.0f} u")
print(f"rms slip per component, in-plane modes: {1e3*np.sqrt(variance):.2f} pm")
print(f"thermal barrier loss, in-plane modes only: {100*(1-softening):.2f} %")
print(f"thermal width gain, in-plane modes only: {100*(softening**-0.5-1):.2f} %")
print(f"sheet polarization P0: {p0*1e12:.2f} pC/m")
print(f"stray-field narrowing, screw, uniform stretch: {100*narrowing:.3f} %")
print(f"working field: {field*1e-8:.2f} MV/cm")
print(f"field pressure 2*P0*E over barrier: {2*p0*field/barrier:.4f}")
print(f"uniform switching field: {e_uniform*1e-8:.1f} MV/cm")
print(f"rough breakdown field: {breakdown*1e-8:.0f} MV/cm")
print(f"layer spacing: {gap:.2f} nm; bending stiffness: {bend_ev:.1f} eV")
print(f"bending-limited stiffness 2D/d^2: {k_bend:.3f} N/m")
print(f"edge stiffness K if free to bend: {k_free:.3f} N/m")
print(f"edge width if free to bend, no tension: {w_free:.3f} nm")
print(f"tilt b/d that removes all edge strain: {np.degrees(b/gap):.1f} deg")
print("no test failed")
```

Output:

```
lattice constant a: 0.250 nm
slip b between AB and BA: 0.1443 nm
cell area: 0.05413 nm^2
Lame moduli lambda, mu of one sheet: 60, 120 N/m
barrier per cell: 2.50 meV
barrier per area: 7.400 mJ/m^2
AA height over barrier: 9.000
K screw, K edge: 60.0, 150.0 N/m
screw width, formula: 9.190 nm
screw width, relaxed rows: 9.189 nm
edge width, formula: 14.531 nm
edge width, relaxed: 14.530 nm
share of slip in sheet 1, screw: 0.5000
profile length l, screw: 5.067 nm
10-90% width over tangent width: 1.1282
10-90% width, screw, relaxed: 10.368 nm
polarization width ratio: 0.6202
polarization width, screw: 5.700 nm
line energy screw, formula: 0.5552 eV/nm
line energy screw, relaxed: 0.5552 eV/nm
line energy edge, formula: 0.8778 eV/nm
peak shear of one sheet, screw: 0.785 %
changed-parameter width, formula: 4.746 nm
changed-parameter width, relaxed: 4.745 nm
45-degree width, straight path: 12.157 nm
45-degree width, relaxed: 11.743 nm
45-degree transverse slip over b: 0.0221
45-degree energy, relaxed/straight: 0.9889
row discreteness, screw width change: -0.0068 %
second-harmonic share of barrier: 0.20
second harmonic, tangent width: 9.189 nm
second harmonic, line energy change: -0.52 %
temperature: 300 K; cell mass: 25 u
rms slip per component, in-plane modes: 6.14 pm
thermal barrier loss, in-plane modes only: 1.57 %
thermal width gain, in-plane modes only: 0.80 %
sheet polarization P0: 2.00 pC/m
stray-field narrowing, screw, uniform stretch: 0.162 %
working field: 1.00 MV/cm
field pressure 2*P0*E over barrier: 0.0541
uniform switching field: 111.0 MV/cm
rough breakdown field: 10 MV/cm
layer spacing: 0.33 nm; bending stiffness: 1.0 eV
bending-limited stiffness 2D/d^2: 2.942 N/m
edge stiffness K if free to bend: 2.886 N/m
edge width if free to bend, no tension: 2.015 nm
tilt b/d that removes all edge strain: 25.1 deg
no test failed
```
